**Expansion of a product of two bipolar harmonics**

A bipolar harmonic $B^{l_1l_2}_{LM}$ couples spherical harmonics of ranks $l_1,l_2$ in two directions to total rank $L$ and projection $M$. The product of two of them, coupled to rank $J$, expands in bipolar harmonics with coefficients containing one 9j symbol and two zero-projection Clebsch–Gordan coefficients; the uncoupled product carries one further Clebsch–Gordan coefficient. The program asserts orthonormality and the rotation law on sample cases, compares explicit recoupling sums with 9j symbols, and tests the contraction of two harmonics of one direction. It then asserts the full expansion for five pairs of rank sets, with all projections, at four random pairs of directions. The 420 pointwise comparisons have a largest absolute error of 1.3e-17. In the worked example, nine coefficients agree with direct projection integrals, and their squares sum to the integrated squared modulus, 0.004394. The program also asserts the sign under exchange of the factors, the absence of odd $J$ for a sample pair of identical rank sets, and the scalar case.

## Verification by program

```python
"""Product of two bipolar harmonics of the same two directions n1, n2.

Definition: B(l1,l2,L,M) = sum_m <l1 m1 l2 m2|L M> Y_l1m1(n1) Y_l2m2(n2).
Result under test:
  B(l1,l2,L,M) B(k1,k2,K,Q)
    = sum_J <L M K Q|J N> sum_p1p2 G B(p1,p2,J,N),   N = M + Q,
  G = sqrt((2l1+1)(2l2+1)(2k1+1)(2k2+1)(2L+1)(2K+1)) / (4 pi)
      * <l1 0 k1 0|p1 0> <l2 0 k2 0|p2 0> {l1 l2 L; k1 k2 K; p1 p2 J}.
Y are Condon-Shortley spherical harmonics; {...} is a 9j symbol.
A direction is a pair (polar angle, azimuth) in radians.
"""
from functools import lru_cache
from math import factorial, pi, sqrt

import numpy as np
from scipy.linalg import expm
from scipy.special import lpmv
from sympy.physics.wigner import clebsch_gordan, wigner_9j


@lru_cache(maxsize=None)
def cg(j1, m1, j2, m2, j, m):
    """Clebsch-Gordan coefficient <j1 m1 j2 m2|j m>."""
    if m1 + m2 != m or abs(m1) > j1 or abs(m2) > j2 or abs(m) > j:
        return 0.0
    if not abs(j1 - j2) <= j <= j1 + j2:
        return 0.0
    return float(clebsch_gordan(j1, j2, j, m1, m2, m))


@lru_cache(maxsize=None)
def ninej(*entries):
    """9j symbol, entries given row by row (evaluated from 6j symbols)."""
    return float(wigner_9j(*entries))


def harmonic(l, m, direction):
    theta, phi = direction
    k = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))
    y = norm*lpmv(k, l, np.cos(theta))*np.exp(1j*k*phi)
    return y if m >= 0 else (-1)**k*np.conj(y)


def bipolar(l1, l2, L, M, n1, n2):
    total = 0j
    for m1 in range(-l1, l1 + 1):
        c = cg(l1, m1, l2, M - m1, L, M)
        if c != 0.0:
            total = total + c*harmonic(l1, m1, n1)*harmonic(l2, M - m1, n2)
    return total


def strength(first, second, p1, p2, J):
    """The derived coefficient G."""
    (l1, l2, L), (k1, k2, K) = first, second
    zeros = cg(l1, 0, k1, 0, p1, 0)*cg(l2, 0, k2, 0, p2, 0)
    if zeros == 0.0:
        return 0.0
    root = sqrt((2*l1+1)*(2*l2+1)*(2*k1+1)*(2*k2+1)*(2*L+1)*(2*K+1))
    return root/(4*pi)*zeros*ninej(l1, l2, L, k1, k2, K, p1, p2, J)


def allowed_terms(first, second):
    """All (J, p1, p2) allowed by triangles and by parity."""
    (l1, l2, L), (k1, k2, K) = first, second
    return [(J, p1, p2)
            for J in range(abs(L - K), L + K + 1)
            for p1 in range(abs(l1 - k1), l1 + k1 + 1, 2)
            for p2 in range(abs(l2 - k2), l2 + k2 + 1, 2)
            if abs(p1 - p2) <= J <= p1 + p2]


rng = np.random.default_rng(7)


def random_directions(count):
    return np.arccos(rng.uniform(-1, 1, count)), rng.uniform(0, 2*pi, count)


n1, n2 = random_directions(4), random_directions(4)

# Quadrature grid on each sphere, exact for the polynomial degrees used here.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2*pi*np.arange(16)/16
grid_theta = np.repeat(np.arccos(nodes), 16)
grid_phi = np.tile(azimuths, 8)
weights = np.repeat(node_weights, 16)*2*pi/16
grid1 = (grid_theta[:, None], grid_phi[:, None])
grid2 = (grid_theta[None, :], grid_phi[None, :])
weights2 = weights[:, None]*weights[None, :]

# Orthonormality over both spheres.
labels = [(1, 2, 2, 1), (1, 2, 1, 1), (1, 2, 2, 0), (2, 1, 2, 1), (3, 3, 2, 1)]
samples = [bipolar(*label, grid1, grid2) for label in labels]
gram = np.array([[np.sum(weights2*np.conj(a)*b) for b in samples]
                 for a in samples])
assert np.allclose(gram, np.eye(len(labels)), atol=1e-11)


# Rotation law, with rotation matrices from exponentials of generators.
def rot_z(a):
    return np.array([[np.cos(a), -np.sin(a), 0],
                     [np.sin(a), np.cos(a), 0], [0, 0, 1]])


def rot_y(b):
    return np.array([[np.cos(b), 0, np.sin(b)],
                     [0, 1, 0], [-np.sin(b), 0, np.cos(b)]])


def cartesian(direction):
    t, f = direction
    return np.array([np.sin(t)*np.cos(f), np.sin(t)*np.sin(f), np.cos(t)])


def turned_back(direction, rotation):
    x, y, z = rotation.T @ cartesian(direction)
    return np.arccos(np.clip(z, -1, 1)), np.arctan2(y, x)


alpha, beta, gamma = 0.4, 1.1, -0.7
rotation = rot_z(alpha) @ rot_y(beta) @ rot_z(gamma)
for l1, l2, L in [(1, 2, 2), (2, 1, 1), (2, 2, 3)]:
    m = np.arange(-L, L + 1)
    raising = np.diag(np.sqrt(L*(L + 1) - m[:-1]*(m[:-1] + 1.0)), -1)
    jy = (raising - raising.T)/2j
    jz = np.diag(m).astype(complex)
    D = expm(-1j*alpha*jz) @ expm(-1j*beta*jy) @ expm(-1j*gamma*jz)
    old = np.array([bipolar(l1, l2, L, int(q), n1, n2) for q in m])
    new = np.array([bipolar(l1, l2, L, int(q), turned_back(n1, rotation),
                            turned_back(n2, rotation)) for q in m])
    assert np.allclose(new, D.T @ old, atol=1e-11)


# Recoupling overlap from explicit sums, against the 9j symbol.
def overlap(a, b, c, d, e, f, g, h, J, N):
    total = 0.0
    for ma in range(-a, a + 1):
        for mb in range(-b, b + 1):
            for md in range(-d, d + 1):
                me = N - ma - mb - md
                if abs(me) > e:
                    continue
                total += (cg(a, ma, b, mb, c, ma + mb)
                          * cg(d, md, e, me, f, md + me)
                          * cg(c, ma + mb, f, md + me, J, N)
                          * cg(a, ma, d, md, g, ma + md)
                          * cg(b, mb, e, me, h, mb + me)
                          * cg(g, ma + md, h, mb + me, J, N))
    return total


for case in [(1, 2, 2, 2, 1, 1, 3, 1, 2), (1, 2, 2, 2, 1, 1, 2, 3, 3),
             (2, 2, 3, 1, 1, 1, 1, 3, 2), (1, 1, 1, 1, 2, 2, 2, 1, 1)]:
    c, f, g, h, J = case[2], case[5], case[6], case[7], case[8]
    expected = sqrt((2*c+1)*(2*f+1)*(2*g+1)*(2*h+1))*ninej(*case)
    for N in range(-J, J + 1):
        assert abs(overlap(*case, N) - expected) < 1e-11

# Contraction of two harmonics of one direction.
for l, k in [(1, 2), (2, 2), (3, 1)]:
    for p in range(abs(l - k), l + k + 1):
        factor = sqrt((2*l+1)*(2*k+1)/(4*pi*(2*p+1)))*cg(l, 0, k, 0, p, 0)
        for mu in range(-p, p + 1):
            direct = bipolar(l, k, p, mu, n1, n1)
            assert np.allclose(direct, factor*harmonic(p, mu, n1), atol=1e-11)

# The full expansion at random directions, for every pair of projections.
cases = [((1, 2, 2), (2, 1, 1)), ((2, 2, 3), (1, 1, 1)),
         ((3, 1, 2), (2, 2, 2)), ((0, 2, 2), (1, 3, 3)),
         ((1, 1, 1), (1, 1, 1))]
largest_error, comparisons = 0.0, 0
for first, second in cases:
    terms = [(J, p1, p2, strength(first, second, p1, p2, J))
             for J, p1, p2 in allowed_terms(first, second)]
    L, K = first[2], second[2]
    for M in range(-L, L + 1):
        for Q in range(-K, K + 1):
            direct = bipolar(*first, M, n1, n2)*bipolar(*second, Q, n1, n2)
            series = 0j
            for J, p1, p2, G in terms:
                outer = cg(L, M, K, Q, J, M + Q)
                if outer != 0.0:
                    series = series + outer*G*bipolar(p1, p2, J, M+Q, n1, n2)
            error = float(np.max(np.abs(direct - series)))
            largest_error = max(largest_error, error)
            comparisons += 4
assert largest_error < 1e-11

# Exchange of factors, and absence of odd J for identical factor sets.
first, second = (1, 2, 2), (2, 1, 1)
for J, p1, p2 in allowed_terms(first, second):
    sign = (-1)**(first[2] + second[2] - J)
    assert abs(strength(second, first, p1, p2, J)
               - sign*strength(first, second, p1, p2, J)) < 1e-12
same = (1, 2, 1)
same_max = {J: max(abs(strength(same, same, p1, p2, J))
                   for j, p1, p2 in allowed_terms(same, same) if j == J)
            for J in (0, 1, 2)}
assert same_max[1] < 1e-12 and same_max[0] > 0.01 and same_max[2] > 0.01

# Worked example.
M, Q = 1, 0
N = M + Q
degrees1, degrees2 = (40.0, 20.0), (110.0, 75.0)
a1, a2 = tuple(np.radians(degrees1)), tuple(np.radians(degrees2))
value1 = complex(bipolar(*first, M, a1, a2))
value2 = complex(bipolar(*second, Q, a1, a2))
product = value1*value2
grid_product = bipolar(*first, M, grid1, grid2)*bipolar(*second, Q, grid1, grid2)

print("All values dimensionless except angles (degrees)")
print("first  (l1,l2,L,M) =", (*first, M))
print("second (k1,k2,K,Q) =", (*second, Q))
print("n1 (polar, azimuth) in degrees =", degrees1)
print("n2 (polar, azimuth) in degrees =", degrees2)
for p in (1, 3):
    print(f"<1 0 2 0|{p} 0> = {cg(1, 0, 2, 0, p, 0):.6f}"
          f"   <2 0 1 0|{p} 0> = {cg(2, 0, 1, 0, p, 0):.6f}")
for J in (1, 2, 3):
    print(f"outer <2 1 1 0|{J} 1> = {cg(2, 1, 1, 0, J, 1):.6f}")
print("J p1 p2 |     9j         G      outer*G   integral")
series, sum_squares, rows = 0j, 0.0, []
for J, p1, p2 in allowed_terms(first, second):
    symbol = ninej(*first, *second, p1, p2, J)
    G = strength(first, second, p1, p2, J)
    coefficient = cg(first[2], M, second[2], Q, J, N)*G
    target = bipolar(p1, p2, J, N, grid1, grid2)
    integral = complex(np.sum(weights2*np.conj(target)*grid_product))
    assert abs(integral - coefficient) < 1e-11
    print(f"{J} {p1}  {p2}  | {symbol:9.6f} {G:10.6f} {coefficient:10.6f}"
          f" {integral.real:10.6f}")
    harmonic_value = complex(bipolar(p1, p2, J, N, a1, a2))
    series += coefficient*harmonic_value
    sum_squares += coefficient**2
    rows.append((J, p1, p2, harmonic_value, coefficient*harmonic_value))
print("J p1 p2 |  B(p1,p2,J,1) re, im   | contribution re, im")
for J, p1, p2, b, t in rows:
    print(f"{J} {p1}  {p2}  | {b.real:10.6f} {b.imag:10.6f} |"
          f" {t.real:10.6f} {t.imag:10.6f}")
norm = float(np.sum(weights2*np.abs(grid_product)**2))
assert abs(series - product) < 1e-12
assert abs(norm - sum_squares) < 1e-11
print(f"first factor  = {value1.real:.6f} {value1.imag:+.6f} i")
print(f"second factor = {value2.real:.6f} {value2.imag:+.6f} i")
print(f"direct product = {product.real:.6f} {product.imag:+.6f} i")
print(f"summed series  = {series.real:.6f} {series.imag:+.6f} i")
print(f"integral of |product|^2     = {norm:.6f}")
print(f"sum of squared coefficients = {sum_squares:.6f}")

# Scalar case: the square of B(1,1,0,0).
cosine = float(cartesian(a1) @ cartesian(a2))
scalar = complex(bipolar(1, 1, 0, 0, a1, a2))
assert abs(scalar + sqrt(3)*cosine/(4*pi)) < 1e-12
G00 = strength((1, 1, 0), (1, 1, 0), 0, 0, 0)
G22 = strength((1, 1, 0), (1, 1, 0), 2, 2, 0)
assert abs(G00 - 1/(4*pi)) < 1e-12
assert abs(G22 - 2/(4*pi*sqrt(5))) < 1e-12
scalar_series = complex(G00*bipolar(0, 0, 0, 0, a1, a2)
                        + G22*bipolar(2, 2, 0, 0, a1, a2))
assert abs(scalar_series - scalar**2) < 1e-12
print(f"scalar case: cos(omega) = {cosine:.6f}, B(1,1,0,0) = {scalar.real:.6f}")
print(f"scalar case: G_0(0,0) = {G00:.6f}, G_0(2,2) = {G22:.6f}")
print(f"scalar case: square = {(scalar**2).real:.6f},"
      f" series = {scalar_series.real:.6f}")
print("identical sets (1,2,1): largest |G| for J = 0, 1, 2:",
      ", ".join(f"{same_max[J]:.6f}" for J in (0, 1, 2)))
print(f"pointwise comparisons of the full expansion: {comparisons}")
print(f"largest error in them: {largest_error:.1e}")
print("no test failed")
```

It prints:

```
All values dimensionless except angles (degrees)
first  (l1,l2,L,M) = (1, 2, 2, 1)
second (k1,k2,K,Q) = (2, 1, 1, 0)
n1 (polar, azimuth) in degrees = (40.0, 20.0)
n2 (polar, azimuth) in degrees = (110.0, 75.0)
<1 0 2 0|1 0> = -0.632456   <2 0 1 0|1 0> = -0.632456
<1 0 2 0|3 0> = 0.774597   <2 0 1 0|3 0> = 0.774597
outer <2 1 1 0|1 1> = -0.547723
outer <2 1 1 0|2 1> = 0.408248
outer <2 1 1 0|3 1> = 0.730297
J p1 p2 |     9j         G      outer*G   integral
1 1  1  | -0.014907  -0.027566   0.015099   0.015099
1 3  3  |  0.015936   0.044205  -0.024212  -0.024212
2 1  1  |  0.026667   0.049312   0.020132   0.020132
2 1  3  |  0.015556  -0.035230  -0.014383  -0.014383
2 3  1  | -0.006667   0.015099   0.006164   0.006164
2 3  3  | -0.021381  -0.059307  -0.024212  -0.024212
3 1  3  | -0.010624   0.024062   0.017572   0.017572
3 3  1  |  0.015936  -0.036093  -0.026359  -0.026359
3 3  3  |  0.018070   0.050123   0.036605   0.036605
J p1 p2 |  B(p1,p2,J,1) re, im   | contribution re, im
1 1  1  |   0.046899   0.091973 |   0.000708   0.001389
1 3  3  |  -0.042305  -0.082965 |   0.001024   0.002009
2 1  1  |   0.002421  -0.074022 |   0.000049  -0.001490
2 1  3  |  -0.001447  -0.073215 |   0.000021   0.001053
2 3  1  |   0.021018  -0.053508 |   0.000130  -0.000330
2 3  3  |   0.023238   0.010037 |  -0.000563  -0.000243
3 1  3  |  -0.077452   0.004181 |  -0.001361   0.000073
3 3  1  |   0.072624  -0.036429 |  -0.001914   0.000960
3 3  3  |  -0.017147  -0.009024 |  -0.000628  -0.000330
first factor  = 0.048500 -0.059154 i
second factor = -0.052249 +0.000000 i
direct product = -0.002534 +0.003091 i
summed series  = -0.002534 +0.003091 i
integral of |product|^2     = 0.004394
sum of squared coefficients = 0.004394
scalar case: cos(omega) = 0.084451, B(1,1,0,0) = -0.011640
scalar case: G_0(0,0) = 0.079577, G_0(2,2) = 0.071176
scalar case: square = 0.000135, series = 0.000135
identical sets (1,2,1): largest |G| for J = 0, 1, 2: 0.137832, 0.000000, 0.083872
pointwise comparisons of the full expansion: 420
largest error in them: 1.3e-17
no test failed
```
